# Why oxide growth fed by dissolved atoms follows root oxygen pressure

**Question.** An oxide grows by consuming single oxygen atoms dissolved in a solid, yet the gas outside is almost entirely O₂. Why does a hundredfold increase in molecular pressure speed growth only tenfold, and when does this rule fail?

**Answer.** One molecule supplies two atoms. In equilibrium, the product of two atomic concentrations must therefore balance one molecular concentration. If growth is proportional to the concentration of dissolved atoms, it inherits the square root. The argument needs equilibrium at the outer surface, a dilute solution, a growth process linear in the dissolved concentration, and an amount of oxygen bound per unit advance that does not itself depend on pressure. Temperature is held fixed throughout.

## From molecules to atoms

Let $p_1$ and $p_2$ be the partial pressures of O and O₂. Measure energy from two separated atoms in their ground state, and let $D_0$ be the energy needed to dissociate a molecule. For ideal gases the chemical potentials are

$$
\mu_1=k_BT\ln\frac{p_1}{q_1k_BT},\qquad
\mu_2=-D_0+k_BT\ln\frac{p_2}{q_2k_BT},
$$

where $q_1,q_2$ are partition functions per volume. Equilibrium of O₂ ⇌ 2O requires $2\mu_1=\mu_2$. Dividing by $k_BT$ and exponentiating gives

$$
\frac{p_1^2}{(q_1k_BT)^2}=e^{-D_0/k_BT}\frac{p_2}{q_2k_BT},
$$

and hence

$$
p_1^2=\kappa p_2,\qquad
\kappa=k_BT\frac{q_1^2}{q_2}e^{-D_0/k_BT}.
$$

For atomic mass $m$,

$$
q_1=\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}g_1,\qquad
q_2=\left(\frac{4\pi mk_BT}{h^2}\right)^{3/2}
\frac{g_2\,k_BT/(2hcB)}{1-e^{-hc\tilde\nu/k_BT}}.
$$

The factor 2 beside $B$ counts the identical nuclei correctly. The electronic sum $g_1$ has weights 5, 3 and 1 at 0, 158 and 227 cm⁻¹, and $g_2=3+2e^{-0.98\,\mathrm{eV}/k_BT}$. The other rounded inputs are $B=1.44$ cm⁻¹, $\tilde\nu=1556$ cm⁻¹ and $D_0=5.12$ eV.

The relation $p_1=\sqrt{\kappa p_2}$ does not require a small atomic fraction. That condition enters when the controlled quantity is the total oxygen pressure $P=p_1+p_2$. Then

$$
p_1^2+\kappa p_1-\kappa P=0,\qquad
p_1=\frac{\kappa}{2}\left(\sqrt{1+\frac{4P}{\kappa}}-1\right),
$$

with the positive root chosen. To find the local exponent $n=d\ln p_1/d\ln P$, set $y=p_1/P$ and differentiate the logarithm of $p_1^2=\kappa(P-p_1)$:

$$
2n=\frac{1-yn}{1-y}
\quad\Longrightarrow\quad
n(2-2y+y)=1
\quad\Longrightarrow\quad
n=\frac1{2-y}.
$$

For $y\ll1$ the exponent is $1/2$. For nearly complete dissociation it approaches 1, because almost every added particle is then an atom.

## From gas to dissolved oxygen

Let $N$ be the number of dissolved oxygen atoms per host atom. In a dilute solution $\mu_{\rm dis}=\epsilon_s+k_BT\ln N$, where $\epsilon_s$ is a constant at fixed temperature. Equating this to $\mu_1$ gives the surface value

$$
N^*=Hp_1,\qquad H=\frac{e^{-\epsilon_s/k_BT}}{q_1k_BT},
\qquad N^*=H\sqrt{\kappa p_2}.
$$

The atoms need not arrive through the gas as atoms. If O₂ dissociates on the surface, equilibrium requires $\mu_{\rm dis}=\mu_2/2$. Since $\mu_2/2=\mu_1$ in an equilibrated gas, $N^*$ is the same. The route affects how quickly equilibrium is reached, but not the equilibrium concentration.

## From dissolved oxygen to growth

Let $x$ be the thickness of the oxidised region, $D$ the oxygen diffusivity in it, and $b$ the bound oxygen per host atom left behind by the front. When $N^*\ll b$, the front moves slowly enough for the dissolved profile to be nearly linear. With concentration $N_f$ at the front and a first-order reaction velocity $k$,

$$
j=\frac{D(N^*-N_f)}{x}=kN_f.
$$

Here $j$ is the atomic flux divided by the host density. The second equality gives $N_f=j/k$. Substitution into the first gives $j(x/D+1/k)=N^*$. Since $j=b\,dx/dt$,

$$
\frac{dx}{dt}=\frac{N^*/b}{x/D+1/k}.
$$

At fixed $x$, pressure enters through $N^*$ alone, provided $D$, $k$ and $b$ do not depend on pressure. The rate is then proportional to $\sqrt{p_2}$. Separating variables, with $x=0$ at $t=0$, gives

$$
\frac{x^2}{2D}+\frac{x}{k}=\frac{N^*t}{b}
\quad\Longrightarrow\quad
x^2+\frac{2D}{k}x=\frac{2DN^*}{b}t.
$$

Thickness after a fixed time is a different quantity. For $x\ll D/k$, $x=kN^*t/b\propto p_2^{1/2}$. For $x\gg D/k$, $x=\sqrt{2DN^*t/b}\propto p_2^{1/4}$. In the second case the thicker zone built at higher pressure is also a longer diffusion path, which slows further growth.

## A number: indium in silver

Internal oxidation of a silver contact alloy is a suitable case, because silver dissolves oxygen as atoms. Oxygen diffuses inward and turns dissolved indium into In₂O₃ particles. The growing region is therefore silver containing oxide particles, rather than a compact oxide film.

Take 1 at.% In at 1000 K. Each indium atom binds 1.5 oxygen atoms, so $b=0.01\times1.5=0.015$. Rough typical values are $D=1.5\times10^{-5}$ cm²/s and $N^*=2.0\times10^{-4}$ at 760 Torr. The latter fixes $\epsilon_s$. The front reaction is taken as fast, so diffusion controls growth.

With the rounded inputs, the gas calculation gives $\kappa=1.777\times10^{-17}$ Torr. An error of only 0.003 eV in $D_0$ would change this by about 3.5%. Summing anharmonic vibration-rotation levels lowers it by about 0.8%, and that sum with $D_0=5.117$ eV gives $1.83\times10^{-17}$ Torr, so $\kappa$ is good to a few per cent and $p_1$ to about 2%. At 760 Torr,

$$
p_1=\sqrt{(1.777\times10^{-17})(760)}\ \text{Torr}
=1.16\times10^{-7}\ \text{Torr}.
$$

The atomic fraction is $1.5\times10^{-10}$, so $p_2$ and $P$ are interchangeable here. At a depth of 100 µm, or 0.01 cm,

$$
\frac{dx}{dt}=\frac{(1.5\times10^{-5})(2.0\times10^{-4})}
{(0.015)(0.01)}\ \text{cm/s}
=2.0\times10^{-5}\ \text{cm/s}=12\ \mu\text{m/min}.
$$

After one hour,

$$
x=\sqrt{\frac{2(1.5\times10^{-5})(2.0\times10^{-4})(3600)}{0.015}}
\ \text{cm}=0.038\ \text{cm}\approx380\ \mu\text{m}.
$$

At 7.6 Torr, $N^*$ falls to $2.0\times10^{-5}$. The speed at 100 µm becomes 1.2 µm/min, ten times smaller. The one-hour depth becomes 120 µm, smaller by only $100^{1/4}=3.16$.

## What the simple growth law leaves out

Some oxygen remains dissolved behind the front. To find its effect under diffusion control, multiply $\partial_tN=D\partial_z^2N$ by $z$ and integrate from 0 to $x$. With $N(0)=N^*$, $N(x)=0$ and $b\,dx/dt=-D\partial_zN|_x$, integration by parts gives

$$
\frac{d}{dt}\int_0^x zN\,dz
=Dx\,\partial_zN|_x+DN^*
=-bx\frac{dx}{dt}+DN^*.
$$

Integrating in time,

$$
\frac{bx^2}{2}+\int_0^x zN\,dz=DN^*t.
$$

To leading order $N=N^*(1-z/x)$, so the integral is $N^*x^2/6$. With $\varepsilon=N^*/b$,

$$
t\simeq\frac{bx^2}{2DN^*}\left(1+\frac{\varepsilon}{3}\right).
$$

At 760 Torr the required time rises by 0.44%. A transient diffusion calculation with a finite front reaction, using the concentrations at 760 and 7.6 Torr, gave an equal-depth speed ratio less than 0.5% below 10 both at $x=D/k$ and at $x=100D/k$. The small departure from 10 is consistent with this extra inventory being larger at high pressure.

Indium also moves, with $D_{\rm In}\approx5\times10^{-10}$ cm²/s. Let $\phi=D/D_{\rm In}$ and $x=2\gamma\sqrt{Dt}$. Take both dissolved species to vanish at the front. The diffusion profiles are then

$$
N=N^*\left[1-\frac{\operatorname{erf}(z/2\sqrt{Dt})}{\operatorname{erf}\gamma}\right],\quad
N_{\rm In}=N_{\rm In}^0\left[1-\frac{\operatorname{erfc}(z/2\sqrt{D_{\rm In}t})}
{\operatorname{erfc}(\gamma\sqrt\phi)}\right],
$$

behind and ahead of the front respectively. Oxygen must arrive at 1.5 times the indium flux. Differentiating the profiles and using $b=1.5N_{\rm In}^0$ gives

$$
\varepsilon\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}
=\frac{e^{-\phi\gamma^2}}{\sqrt\phi\,\operatorname{erfc}(\gamma\sqrt\phi)}.
$$

Its solution includes both corrections. The one-hour depth changes from 379.5 to 378.2 µm at 760 Torr, and from 120.0 to 118.5 µm at 7.6 Torr. Indium has more time to move when the front is slow. Between these pressures the depth exponent becomes 0.252 instead of 0.250, and the equal-depth speed ratio becomes 10.2. Here indium motion outweighs the opposite effect of the dissolved oxygen.

The correction is small only while $\varepsilon\phi\gg1$; it is 400 at 760 Torr and 40 at 7.6 Torr. At lower pressure indium diffusing to the front raises the oxygen bound per unit advance, so the effective $b$ depends on pressure. For $\varepsilon\phi\ll1$ the balance gives $\gamma\simeq\tfrac{\sqrt\pi}{2}\varepsilon\sqrt\phi$, and the speed at fixed depth, $2\gamma^2D/x$, goes as $N^{*2}\propto p_2$. In this model the local exponent of that speed is 0.51 at 7.6 Torr, 0.58 at 0.076 Torr and 0.80 at $7.6\times10^{-4}$ Torr, even with the surface in equilibrium. Strong enrichment eventually packs enough oxide to block diffusion, and the model then no longer applies.

## Can the surface keep up?

At 760 Torr and 100 µm depth, growth needs $1.8\times10^{16}$ oxygen atoms/(cm² s), using a silver density of $5.9\times10^{22}$ cm⁻³. Gas-phase atoms strike the surface at only 0.18% of that rate. Even if all of them entered, they could not feed the front. Molecules must dissociate at the surface.

Suppose dissociative uptake is $\alpha p_2$ and recombination of dissolved atoms removes $\beta N^2$. Let linear transport carry $J=gN$ at fixed depth. Balance gives

$$
\alpha p_2=J+\frac{\beta}{g^2}J^2.
$$

Define $s=J/(\alpha p_2)$, the net fraction of the one-way uptake. The two terms on the right have shares $s$ and $1-s$. Logarithmic differentiation therefore gives

$$
1=\frac{d\ln J}{d\ln p_2}\,[s+2(1-s)]
\quad\Longrightarrow\quad
\frac{d\ln J}{d\ln p_2}=\frac1{2-s}.
$$

Fast exchange has $s\ll1$ and exponent $1/2$. If dissociation limits growth, $s\to1$ and the rate becomes linear in pressure.

Equilibrium at zero net flux means $\beta N^{*2}=\alpha p_2$, so $s=1-(N/N^*)^2$. A 1% concentration deficit corresponds to $s=1-0.99^2=0.0199$ and exponent 0.505. To keep the deficit that small at 100 µm, a striking molecule must dissociate and enter with probability of at least about $3\times10^{-6}$ at 760 Torr, or $3\times10^{-5}$ at 7.6 Torr. The requirement is stricter at low pressure because impingement falls as $p_2$, while demand falls as $\sqrt{p_2}$. It is also stricter for a thinner oxidised zone, where demand is higher. The worked example assumes that the silver surface meets this requirement; for a real surface, which may be contaminated, that has to be established by measurement.

## Real alloys and other regimes

The solubility and diffusivities are rough, so the computed depth is an estimate. An error of a factor of two in $DN^*$ changes it by a factor of about $\sqrt2$. The oxide occupies roughly 2% of the volume, and its obstruction of diffusion is neglected. So is extra oxygen trapped at particles: if trapping raised $b$ by 10%, depth would fall by about 5%. The square root survives these effects if they do not vary with pressure. A pressure-dependent particle structure or trapping would alter it.

The assumption of vanishing oxygen at the front can be checked from oxide equilibrium,

$$
a_{\rm In}^2\left(\frac{p_2}{1\,\mathrm{bar}}\right)^{3/2}=e^{\Delta G/k_BT}.
$$

With rough values $\Delta G=-6.2$ eV per In₂O₃ and indium activity $a_{\rm In}=10^{-3}$, the front concentration is below $10^{-7}$ of the surface value at 760, 76 and 7.6 Torr. If indium is depleted at the front, its activity is lower and the residual oxygen rises as $a_{\rm In}^{-2/3}$. Even a thousandfold lower activity leaves it below $10^{-5}$ of the surface value.

Dry thermal oxidation of silicon is a different case, since its oxidant is mainly dissolved O₂. If atomic and molecular channels act in parallel, the rate at fixed thickness is $Ap_2^{1/2}+Cp_2$. With $w$ the molecular share of the rate, its exponent is $(1-w)/2+w=(1+w)/2$, which approaches 1 for a molecular supply. This assumes that both diffusion and the interface reaction are linear in dissolved O₂. A reaction of lower order gives a smaller exponent where it controls growth, as it may in thin films.

Hot gas shows the other limit. At 3000 K and 760 Torr total pressure, 11% of the gas particles are atoms and the exponent of $p_1$ in total pressure is 0.53. At 7.6 Torr the fraction is about 66% and the exponent 0.74 to 0.75, depending on how the molecular levels are summed. These values describe the gas, not a silver alloy at that temperature. The root in $p_2$ still holds there, but total pressure is no longer a good substitute for $p_2$.

## Numbers as computed

```
Temperature: 1000 K; O2 bond energy input: 5.12 eV
Indium fraction: 0.010; bound O per Ag-site b: 0.0150
D_O: 1.50e-05 cm2/s; D_In: 5.00e-10 cm2/s (rough)
Ag density input: 5.90e+22 atoms/cm3 (rough)
kappa = p_O^2/p_O2: 1.777e-17 Torr
--- O2 pressure: 760.0 Torr ---
Atomic pressure: 1.162e-07 Torr
Atomic gas fraction: 1.529e-10
Dissolved O per Ag: 2.000e-04; eps: 1.333e-02
Front speed at 100 um: 12.000 um/min
Depth after 1 h, simple law: 379.5 um
Depth with inventory and In diffusion: 378.2 um
Oxygen demand at 100 um: 1.770e+16 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 2.980e-06
Residual front oxygen / surface oxygen: 3.816e-09
--- O2 pressure: 76.0 Torr ---
Atomic pressure: 3.675e-08 Torr
Atomic gas fraction: 4.835e-10
Dissolved O per Ag: 6.325e-05; eps: 4.216e-03
Front speed at 100 um: 3.795 um/min
Depth after 1 h, simple law: 213.4 um
Depth with inventory and In diffusion: 212.4 um
Oxygen demand at 100 um: 5.597e+15 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 9.423e-06
Residual front oxygen / surface oxygen: 1.207e-08
--- O2 pressure: 7.6 Torr ---
Atomic pressure: 1.162e-08 Torr
Atomic gas fraction: 1.529e-09
Dissolved O per Ag: 2.000e-05; eps: 1.333e-03
Front speed at 100 um: 1.200 um/min
Depth after 1 h, simple law: 120.0 um
Depth with inventory and In diffusion: 118.5 um
Oxygen demand at 100 um: 1.770e+15 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 2.980e-05
Residual front oxygen / surface oxygen: 3.816e-08
Speed ratio, 760 to 7.6 Torr: 10.000
Depth ratio, 760 to 7.6 Torr: 3.162
Depth exponent, simple law: 0.2500
Depth exponent with both corrections: 0.2519
Moving-front speed ratio at depth D/k: 9.9634
Moving-front speed ratio at depth 100 D/k: 9.9584
Inventory time correction at 760 Torr: 0.444 %
Exponent at the 1% surface deficit: 0.5050
Oxide volume fraction, rough: 2.0 %
In2O3 free energy input: -6.2 eV per formula unit
Indium activity input: 1.0e-03 (rough)
3000 K, 760.0 Torr total: atom fraction 0.1071, exponent 0.5283
3000 K, 7.6 Torr total: atom fraction 0.6605, exponent 0.7465
```
